# Multiple-Hit Noise Reduction in a Directed Eden Growth Rule: a numerical check

```python
"""Multiple-hit noise reduction in a directed Eden growth rule on a ring.

Result under test: requiring m hits per growth site lowers the intrinsic
part b and the amplitude a of the squared filling-time width
    W^2 = b + a L^(2 alpha)   (stationary),   W^2 = b' + c n^(2 beta)  (early),
while 2 alpha = 1 and 2 beta = 2/3 stay the same within resolution, once
L and n are large enough for short-distance corrections to fade.

Symbols: L columns, n layer number, T filling time of a site in units of t0
(mean waiting time of a growth site), m hits needed, h highest filled layer,
v front velocity in layers/t0.  A site becomes a growth site when one of its
three parents in the layer below is filled; hits arrive at rate m/t0.
m = inf denotes the rescaled limit: Gaussian noise of mean 0 and variance 1.
Random numbers are in single precision; widths are summed in double precision.
"""
import math
import random
import numpy as np

rng = np.random.default_rng(20240611)
random.seed(4711)
INF = math.inf
F32, F64 = np.float32, np.float64


def waiting(m, shape):
    """Waiting time for m hits at rate m (or standard Gaussian noise)."""
    if m == INF:
        return rng.standard_normal(shape, dtype=F32)
    if m == 1:
        return rng.standard_exponential(shape, dtype=F32)
    return rng.standard_gamma(m, shape, dtype=F32) / F32(m)


def earliest_parent(T):
    """Smallest filling time among the three parents, periodic in x."""
    P = np.concatenate((T[:, -1:], T, T[:, :1]), axis=1)
    return np.minimum(np.minimum(P[:, :-2], P[:, 1:-1]), P[:, 2:])


def hit_by_hit(m, L, top):
    """Explicit counters: filling times of layer 'top' in one realization."""
    growth_sites = [(x, 1) for x in range(L)]
    known = set(growth_sites)
    hits = {}
    arrival = [0.0] * L
    missing, time = L, 0.0
    while missing:
        time += random.expovariate(m * len(growth_sites))
        k = int(random.random() * len(growth_sites))
        site = growth_sites[k]
        hits[site] = hits.get(site, 0) + 1
        if hits[site] < m:
            continue
        growth_sites[k] = growth_sites[-1]
        growth_sites.pop()
        x, n = site
        if n == top:
            arrival[x] = time
            missing -= 1
        else:
            for dx in (-1, 0, 1):
                child = ((x + dx) % L, n + 1)
                if child not in known:
                    known.add(child)
                    growth_sites.append(child)
    return arrival


def mean_error(samples):
    """Mean and standard error over independent samples."""
    s = np.asarray(samples, dtype=F64)
    return s.mean(), s.std(ddof=1) / math.sqrt(len(s))


# Counter dynamics against the recursion for filling times
m_c, L_c, top_c = 3, 6, 6
direct = np.array([hit_by_hit(m_c, L_c, top_c) for _ in range(2500)])
T = np.zeros((40000, L_c), dtype=F32)
for _ in range(top_c):
    T = earliest_parent(T) + waiting(m_c, T.shape)
print(f"Counter check: m={m_c}, L={L_c}, layer {top_c}; direct | recursion")
for name, f in (("mean filling time (t0)", lambda A: A.mean(axis=1)),
                ("squared width (t0^2)", lambda A: A.var(axis=1))):
    d, ed = mean_error(f(direct))
    r, er = mean_error(f(T))
    print(f"  {name}: {d:.4f} +- {ed:.4f} | {r:.4f} +- {er:.4f}")
    assert abs(d - r) < 4.5 * math.hypot(ed, er)

# Stationary widths: for each L the rings, discarded layers and kept layers
RUNS = {12: (100, 200, 2400), 36: (100, 400, 2400),
        108: (100, 1000, 3600), 324: (40, 2000, 4500)}
SIZES = tuple(RUNS)


def stationary(m, L):
    rings, burn, keep = RUNS[L]
    if m == 1 and L == SIZES[-1]:
        rings *= 2  # exponential waiting times are cheap to draw
    T = np.zeros((rings, L), dtype=F32)
    widths, fresh, h_widths, h_steps = [], [], [], []
    for n in range(1, burn + keep + 1):
        M = earliest_parent(T)
        T = M + waiting(m, T.shape)
        if n < burn:
            continue
        if n == burn:
            start = T.mean(dtype=F64)
            snap = T.max()
            h = np.full(T.shape, n)
            continue
        if n % 10 == 0:
            wt = T.var(axis=1, dtype=F64)
            widths.append(wt)
            fresh.append((wt - M.var(axis=1, dtype=F64)).mean())
        if m != INF:
            filled = T <= snap
            if filled.any():
                np.copyto(h, n, where=filled)
            else:  # no higher site can be filled at time snap
                h_widths.append(h.var(axis=1))
                step = h - np.roll(h, 1, axis=1)
                h_steps.append((step ** 2).mean())
                snap = T.max()
                h = np.full(T.shape, n)
    out = {"W": mean_error(np.mean(widths, axis=0)),
           "fresh": np.mean(fresh),
           "time_per_layer": (T.mean(dtype=F64) - start) / keep}
    if m != INF:
        out["H"] = mean_error(np.mean(h_widths, axis=0))
        out["step"] = np.mean(h_steps)
    return out


def line_fit(w):
    """Slope, intercept and raw exponent from the sizes 36 and 108."""
    l1, l2 = SIZES[1], SIZES[2]
    a = (w[2] - w[1]) / (l2 - l1)
    return a, w[1] - a * l1, math.log(w[2] / w[1]) / math.log(l2 / l1)


def free_exponent(w, ratio):
    """Exponent from three values at scales in equal ratio, constant removed."""
    return math.log((w[2] - w[1]) / (w[1] - w[0])) / math.log(ratio)


HITS = (1, 4, 16)
data, fit, small, large = {}, {}, {}, {}
print("Stationary runs, L: (rings, layers discarded, layers kept)")
print("  " + ", ".join(f"{L}: {RUNS[L]}" for L in SIZES)
      + "; rings doubled for m=1, L=324")
print("Scaled squared width m*W_T^2 (t0^2) at L =", *SIZES)
for m in HITS + (INF,):
    sizes = SIZES[:3] if m == INF else SIZES
    data[m] = [stationary(m, L) for L in sizes]
    scale = 1 if m == INF else m
    print(f"  m={m}: " + ", ".join(
        f"{scale * d['W'][0]:.3f} +- {scale * d['W'][1]:.3f}" for d in data[m]))
    for L, d in zip(sizes, data[m]):
        assert abs(d["fresh"] * scale / (1 - 1 / L) - 1) < 0.03
    w = [d["W"][0] for d in data[m]]
    fit[m] = line_fit(w)
    small[m] = free_exponent(w[:3], 3)
    if m != INF:
        large[m] = free_exponent(w[1:], 3)
d = data[1][2]
print(f"Fresh-noise part of W_T^2, m=1, L=108: {d['fresh']:.4f} t0^2")
print("Fit on L=36,108: a (t0^2/column), b (t0^2), b/a (columns), raw 2alpha")
for m in HITS + (INF,):
    a, b, raw = fit[m]
    print(f"  m={m}: a={a:.5f}, b={b:.4f}, b/a={b / a:.1f}, raw={raw:.3f}")
print("Intercept-free 2alpha from L=12,36,108 | from L=36,108,324")
for m in HITS:
    print(f"  m={m}: {small[m]:.3f} | {large[m]:.3f}")
print(f"  m={INF}: {small[INF]:.3f} | not run")
for m in HITS:
    assert abs(large[m] - 1) < 0.2  # sampling error and modest sizes
assert large[1] > small[1]  # the m=1 exponent rises with size
assert fit[1][1] > fit[4][1] > fit[16][1] > 0
assert fit[1][0] > fit[16][0] > 0
assert fit[1][1] / fit[1][0] > fit[16][1] / fit[16][0]
assert fit[1][2] < fit[16][2]
assert abs(16 * fit[16][0] - fit[INF][0]) < abs(fit[1][0] - fit[INF][0])

# Heights at fixed time
print("Squared height width W_h^2 (layers^2) at L =", *SIZES)
for m in HITS:
    print(f"  m={m}: " + ", ".join(
        f"{d['H'][0]:.3f} +- {d['H'][1]:.3f}" for d in data[m]))
print("v (layers/t0); growth of W_h^2 and of v^2*W_T^2 from L=108 to 324 "
      "(layers^2);")
print("  height intercept b_h from L=36,108 (layers^2); raw 2alpha")
for m in HITS:
    H = [d["H"][0] for d in data[m]]
    e = [d["H"][1] for d in data[m]]
    _, b_h, raw_h = line_fit(H)
    b_err = math.hypot(SIZES[2] * e[1], SIZES[1] * e[2]) / (SIZES[2] - SIZES[1])
    v = 1 / data[m][3]["time_per_layer"]
    growth = H[3] - H[2]
    predicted = v ** 2 * (data[m][3]["W"][0] - data[m][2]["W"][0])
    print(f"  m={m}: v={v:.3f}; {growth:.3f}, {predicted:.3f}; "
          f"b_h={b_h:.3f} +- {b_err:.3f}; raw={raw_h:.3f}")
    assert abs(growth / predicted - 1) < 0.2  # sampling and finite-size error
steps = [data[m][2]["step"] for m in HITS]
print("Mean squared neighbour step at L=108 (layers^2): " + ", ".join(
    f"m={m}: {s:.3f}" for m, s in zip(HITS, steps)))
assert steps[0] > steps[1] > steps[2]
tops = [data[m][2]["H"][0] for m in HITS]
assert tops[0] > tops[1] > tops[2]
print(f"Ratio of W_h^2 at L=108, m=1 to m=16: {tops[0] / tops[2]:.1f}")

# Early growth on long rings
LONG, LAYERS = {1: 262144, 4: 98304, 16: 98304}, (32, 128, 512)
print("Early growth: W_T^2 (t0^2) at layers", *LAYERS)
for m in HITS:
    T = np.zeros((1, LONG[m]), dtype=F32)
    w = []
    for n in range(1, LAYERS[-1] + 1):
        T = earliest_parent(T) + waiting(m, T.shape)
        if n in LAYERS:
            w.append(T.var(dtype=F64))
    raw = math.log(w[2] / w[1]) / math.log(4)
    two_beta = free_exponent(w, 4)
    print(f"  m={m}, {LONG[m]} columns: " + ", ".join(f"{x:.4f}" for x in w)
          + f"; raw 2beta={raw:.3f}, intercept-free 2beta={two_beta:.3f}")
    assert abs(two_beta - 2 / 3) < 0.14  # sampling error and early-time drift

print("tests ok")
```

It prints:

```
Counter check: m=3, L=6, layer 6; direct | recursion
  mean filling time (t0): 3.6046 +- 0.0100 | 3.6075 +- 0.0025
  squared width (t0^2): 0.3570 +- 0.0055 | 0.3554 +- 0.0014
Stationary runs, L: (rings, layers discarded, layers kept)
  12: (100, 200, 2400), 36: (100, 400, 2400), 108: (100, 1000, 3600), 324: (40, 2000, 4500); rings doubled for m=1, L=324
Scaled squared width m*W_T^2 (t0^2) at L = 12 36 108 324
  m=1: 1.199 +- 0.005, 1.753 +- 0.007, 2.974 +- 0.022, 6.443 +- 0.164
  m=4: 1.625 +- 0.006, 3.205 +- 0.016, 7.183 +- 0.075, 18.123 +- 0.586
  m=16: 1.947 +- 0.008, 4.340 +- 0.024, 10.745 +- 0.122, 30.696 +- 1.374
  m=inf: 2.310 +- 0.010, 5.787 +- 0.035, 15.321 +- 0.174
Fresh-noise part of W_T^2, m=1, L=108: 0.9901 t0^2
Fit on L=36,108: a (t0^2/column), b (t0^2), b/a (columns), raw 2alpha
  m=1: a=0.01695, b=1.1430, b/a=67.4, raw=0.481
  m=4: a=0.01381, b=0.3040, b/a=22.0, raw=0.735
  m=16: a=0.00556, b=0.0711, b/a=12.8, raw=0.825
  m=inf: a=0.13242, b=1.0197, b/a=7.7, raw=0.886
Intercept-free 2alpha from L=12,36,108 | from L=36,108,324
  m=1: 0.719 | 0.951
  m=4: 0.840 | 0.921
  m=16: 0.896 | 1.034
  m=inf: 0.918 | not run
Squared height width W_h^2 (layers^2) at L = 12 36 108 324
  m=1: 4.908 +- 0.085, 14.798 +- 0.265, 38.693 +- 0.503, 111.045 +- 3.539
  m=4: 1.045 +- 0.010, 2.445 +- 0.021, 6.169 +- 0.073, 16.407 +- 0.539
  m=16: 0.281 +- 0.002, 0.565 +- 0.003, 1.301 +- 0.015, 3.610 +- 0.151
v (layers/t0); growth of W_h^2 and of v^2*W_T^2 from L=108 to 324 (layers^2);
  height intercept b_h from L=36,108 (layers^2); raw 2alpha
  m=1: v=4.546; 72.352, 71.701; b_h=2.851 +- 0.471; raw=0.875
  m=4: v=1.932; 10.237, 10.211; b_h=0.583 +- 0.049; raw=0.842
  m=16: v=1.359; 2.309, 2.302; b_h=0.197 +- 0.009; raw=0.759
Mean squared neighbour step at L=108 (layers^2): m=1: 7.211, m=4: 1.630, m=16: 0.494
Ratio of W_h^2 at L=108, m=1 to m=16: 29.7
Early growth: W_T^2 (t0^2) at layers 32 128 512
  m=1, 262144 columns: 1.9754, 3.2031, 6.1141; raw 2beta=0.466, intercept-free 2beta=0.623
  m=4, 98304 columns: 1.0230, 2.0739, 4.7864; raw 2beta=0.603, intercept-free 2beta=0.684
  m=16, 98304 columns: 0.3615, 0.8245, 1.9923; raw 2beta=0.636, intercept-free 2beta=0.667
tests ok
```
